\textbf{Question.} I describe Rb$_2$Co$_{0.85}$Mg$_{0.15}$F$_4$ by Ising spins on a square lattice, with antiferromagnetic exchange between nearest neighbours and the Mg sites left empty. A uniform field $H$ is then supposed to act as a random staggered field of strength $h$. The Imry--Ma argument compares $hL^{d/2}$ with $JL^{d-1}$ and gives a domain size $L\sim(J/h)^{2/(2-d)}$, which has no meaning at $d=2$. Is there a model small enough to solve by hand that shows where the random field comes from, and what replaces the length in two dimensions?

\textbf{Answer.} Two blocks of spins, with four states in all, are enough for the random field and for the marginal dimension. The length at $d=2$ needs one more ingredient, a wall that can bend.

\textbf{The model}

Take a hypercubic lattice in $d$ dimensions, with lengths in lattice constants. Each site is occupied ($\epsilon_i=1$) with probability $x$, independently of the others, and empty ($\epsilon_i=0$) otherwise. With $s_i=\pm1$, $J>0$ and the moment absorbed in $H$, so that $H$ is an energy,
\begin{equation}
E=J\sum_{\langle ij\rangle}\epsilon_i\epsilon_j s_is_j-H\sum_i\epsilon_i s_i .
\end{equation}

Now put two cubic blocks of even edge $L$ side by side. Assume that each block is rigid: its spins are $s_i=\eta_i\tau$, where $\eta_i=+1$ on sublattice A and $-1$ on sublattice B. The sign $\tau=\pm1$ is the only freedom a block has. Its field energy is
\begin{equation}
-H\tau m,\qquad m=\sum_{i\in\text{block}}\eta_i\epsilon_i=n_A-n_B ,
\end{equation}
where $n_A$ and $n_B$ count the occupied sites of each sublattice. The block has $N=L^d$ sites, half on each sublattice, so the mean of $m$ is zero. The occupations are independent, so their variances $x(1-x)$ add:
\begin{equation}
\langle m^2\rangle=x(1-x)L^d,\qquad h\equiv H\sqrt{x(1-x)} .
\end{equation}
This is the random staggered field. The typical field energy of a block is $hL^{d/2}$, and it vanishes for $x=1$, where the sublattices balance.

A bond between the blocks counts if both of its ends are occupied, which has probability $x^2$. I replace the number of such bonds by its mean, $x^2L^{d-1}$, and write $j=x^2J$. Apart from a constant, the energy is
\begin{equation}
E(\tau_1,\tau_2)=-jL^{d-1}\tau_1\tau_2-H(m_1\tau_1+m_2\tau_2).
\end{equation}

\textbf{Solution}

If $m_1$ and $m_2$ have the same sign, the ground state has $\tau_1=\tau_2$. If their signs differ, the best state with a wall lies above the best state without one by
\begin{equation}
\Delta=2jL^{d-1}-2H\min(|m_1|,|m_2|).
\end{equation}
A wall therefore forms when the signs differ and both blocks satisfy $H|m|>jL^{d-1}$. For large $L$ the central limit theorem makes $m$ Gaussian. The two blocks are independent, and there are two ways to assign the signs, so the probability of a wall is
\begin{equation}
P=\frac12\left[\operatorname{erfc}\left(\frac{1}{\sqrt2}\,\frac{j}{h}\,L^{(d-2)/2}\right)\right]^2 .
\end{equation}

\textbf{Comparison with the general statement}

The argument of erfc contains the ratio of the two Imry--Ma energies, $jL^{d-1}$ and $hL^{d/2}$.

\begin{itemize}
\item For $d<2$ the ratio falls with $L$ and equals 1 at
\begin{equation}
L^*=\left(\frac{j}{h}\right)^{2/(2-d)} ,
\end{equation}
which is the Imry--Ma length. As $L\to\infty$, $P\to\frac12$, the probability that two random fields differ in sign: each block follows its own field.
\item For $d>2$ the ratio grows and $P\to0$.
\item For $d=2$ the length cancels, and $P$ tends to a constant fixed by $j/h$.
\end{itemize}

For numbers, take $x=$ 0.85 and an assumed field $H/J=$ 0.8. Then $j/h=$ 2.53. At $L=$ 10 the formula gives $P=$ 0.0898 in $d=1$, where $L^*=$ 6.40. In $d=3$ it gives $\log_{10}P=$ −30.1. In $d=2$ it gives 65.3 walls per million pairs of blocks, whatever $L$ is.

The Gaussian step can be checked in $d=2$ against the binomial occupations themselves. Let $k$ be the integer part of $jL/H$. Summing the Fourier representation of the distribution of $m$ gives
\begin{equation}
\Pr(|m|\le k)=\frac1\pi\int_0^\pi\left[1-2x(1-x)(1-\cos\theta)\right]^{L^2/2}\frac{\sin\left[(k+\frac12)\theta\right]}{\sin(\theta/2)}\,d\theta ,
\end{equation}
and $P=\frac12\left[1-\Pr(|m|\le k)\right]^2$. The result, in walls per million pairs, is:

\begin{tabular}{lc}
$L$ & walls per million pairs\\
10 & 30.4\\
100 & 63.4\\
1000 & 64.9\\
Gaussian limit & 65.3
\end{tabular}

The last finite block agrees with the limit to within one per cent.

The same comparison gives 4 as the marginal dimension for continuous spins in a random field. Classical unit vectors with staggered coupling $J$ can spread a half turn over $L$ layers. The cost is $L^dJ[1-\cos(\pi/L)]$, which tends to $\frac{\pi^2}{2}JL^{d-2}$ for large $L$. This has the same power of $L$ as $hL^{d/2}$ when $d=4$.

\textbf{The length at $d=2$}

The flat wall leaves $d=2$ undecided, so let the wall bend. Shift a segment of length $\ell$ sideways by $w$. This reverses an area $\ell w$, whose field energy changes by $2h\sqrt{\ell w}$ at one standard deviation. Assume that the wall finds a gain of this size by choosing its side. Each broken bond costs $2j$, so the two new edges cost $4jw$. The net gain is
\begin{equation}
G(w)=2h\sqrt{\ell w}-4jw .
\end{equation}
Setting $dG/dw=0$ gives
\begin{equation}
w=\frac{h^2}{16j^2}\,\ell,\qquad G=\frac{h^2}{4j}\,\ell .
\end{equation}

The gain per unit length, $h^2/4j$, does not depend on $\ell$. Bending starts at the length where $w=1$, which is $\ell_0=16(j/h)^2$. Assume further that each doubling of the length beyond $\ell_0$ adds one such gain, with the edge cost unchanged. After $n$ doublings the wall energy per unit length is
\begin{equation}
\sigma_n=2j-n\,\frac{h^2}{4j} ,
\end{equation}
and it reaches zero at $n=8(j/h)^2$. The corresponding length is
\begin{equation}
L_2=16\left(\frac jh\right)^2 2^{\,8(j/h)^2}.
\end{equation}

With the numbers above, $\ell_0=$ 102 lattice constants, $n=$ 51.2 and $\log_{10}L_2=$ 17.4. The factors 16 and 8 depend on the assumptions about bending. The square of $j/h$ in the exponent comes from the gain $h^2/4j$ at each doubling.

So in this model the power law of $d<2$ is replaced at $d=2$ by an exponential of $(j/h)^2$. The length is finite for every $H>0$ when $0<x<1$, and halving $H$ multiplies the number of doublings by four.